# Free chloride balancing cupric ion and dichlorocuprate over copper metal: a numerical check

```python
# Result under test: over copper metal, free chloride is
#   [Cl-] = sqrt(cD / (beta2*sqrt(K*c2))),  K = exp(-(E2-E1)/kT)
# c2 = free Cu2+, cD = CuCl2-, both relative to 1 M.
# E1, E2 = standard potentials of Cu2+/Cu+ and Cu+/Cu (V).
# beta2 = formation constant of CuCl2- from Cu+ and 2 Cl-.
# Independent road: numerical minimum of the Gibbs energy of a closed system.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import minimize

E1, E2, LOG_BETA2, T = 0.153, 0.521, 5.5, 298.15
kT = k * T / e
beta2 = 10**LOG_BETA2
K = np.exp(-(E2 - E1) / kT)


def free_chloride(c2, cD, gap=E2 - E1, log_beta=LOG_BETA2, temp=T):
    K_local = np.exp(-gap * e / (k * temp))
    return np.sqrt(cD / (10**log_beta * np.sqrt(K_local * c2)))


def equilibrate(cu2_start, cl_total, ksp=None):
    """Minimise Gibbs energy per volume over excess copper metal.

    Returns Cu2+, Cu+, CuCl2-, Cl- and solid CuCl, all in mol per litre.
    Internally amounts are in mmol per litre and energies in kT.
    """
    n2, ncl = 1e3 * cu2_start, 1e3 * cl_total
    mu_cu2, mu_cu1 = (E1 + E2) / kT, E2 / kT
    mu_complex = mu_cu1 - np.log(beta2)
    mu0 = np.array([mu_cu2, mu_cu1, mu_complex, 0.0])
    mu_solid = mu_cu1 + np.log(ksp) if ksp else 0.0

    def amounts(v):
        cu1, comp = np.exp(v[0]), np.exp(v[1])
        solid = np.exp(v[2]) if ksp else 0.0
        cu2 = n2 - 0.5 * (cu1 + comp + solid)
        cl = ncl - 2 * comp - solid
        return np.array([cu2, cu1, comp, cl]), solid

    def gibbs(v):
        c, solid = amounts(v)
        if c.min() <= 0:
            return 1e9
        return np.sum(c * (mu0 + np.log(c / 1e3) - 1)) + solid * mu_solid

    v = [np.log(0.05 * n2), np.log(min(0.3 * n2, 0.25 * ncl))]
    if ksp:
        v.append(np.log(0.06 * n2))
    for _ in range(4):
        v = minimize(gibbs, v, method="Nelder-Mead",
                     options=dict(xatol=1e-8, fatol=1e-13,
                                  maxiter=1500, maxfev=3000)).x
    c, solid = amounts(v)
    return np.append(c, solid) / 1e3


def recipe(c2, cD):
    cu1 = np.sqrt(K * c2)
    return c2 + 0.5 * (cu1 + cD), free_chloride(c2, cD) + 2 * cD


# Main case
c = 1e-3
cu1 = np.sqrt(K * c)
cl = free_chloride(c, c)
cu2_start, cl_total = recipe(c, c)

# The numerical minimum must recover the specified composition
worst = 0.0
for conc in (1e-3, 1e-2):
    found = equilibrate(*recipe(conc, conc))[:4]
    wanted = np.array([conc, np.sqrt(K * conc), conc,
                       free_chloride(conc, conc)])
    worst = max(worst, np.max(np.abs(found / wanted - 1)))
assert worst < 1e-3  # limited by round-off near a flat minimum

# Doubled total chloride: overall constant holds and more complex forms
more = equilibrate(cu2_start, 2 * cl_total)
overall = more[2]**2 / (more[0] * more[3]**4)
assert abs(overall / (K * beta2**2) - 1) < 3e-3
assert more[2] > c and more[0] < c

# Almost no chloride: little copper(I) forms from the same cupric salt
bare = equilibrate(cu2_start, 1e-6)
assert abs(bare[1]**2 / bare[0] / K - 1) < 3e-3
assert bare[1] < 0.05 * (cu1 + c)

# All couples must give one electrode potential
def potentials(a2, a1, aD, aCl):
    return np.array([E1 + kT * np.log(a2 / a1),
                     E2 + kT * np.log(a1),
                     0.5 * (E1 + E2) + 0.5 * kT * np.log(a2),
                     E2 - kT * np.log(beta2) + kT * np.log(aD / aCl**2)])


pots = potentials(c, cu1, c, cl)
assert np.ptp(pots) < 1e-10

# Solid CuCl must form only below the threshold solubility product
KSP_CUCL = 2e-7  # rough typical value
KSP_TRIAL = 4e-7  # trial value above the predicted threshold
ion_product = cu1 * cl
with_solid = equilibrate(cu2_start, cl_total, KSP_CUCL)
without_solid = equilibrate(cu2_start, cl_total, KSP_TRIAL)
assert KSP_CUCL < ion_product < KSP_TRIAL
assert with_solid[4] > 1e-5
assert abs(with_solid[1] * with_solid[3] / KSP_CUCL - 1) < 3e-3
assert without_solid[4] < 1e-6

# Acid from charge balance must match the chloride supplied as HCl
acid = cl + c - 2 * c - cu1
assert abs(acid - (cl_total - 2 * cu2_start)) < 1e-12

# Activity correction by the Davies equation, with H+ as counter-ion
A_DAVIES = 0.51
cl_act, cu1_act = cl, cu1
for _ in range(200):
    h = cl_act + c - 2 * c - cu1_act
    ionic = 0.5 * (4 * c + c + cl_act + cu1_act + h)
    root = np.sqrt(ionic)
    g1 = 10**(-A_DAVIES * (root / (1 + root) - 0.3 * ionic))
    g2 = g1**4
    a1 = np.sqrt(K * g2 * c)
    cu1_act = a1 / g1
    cl_act = np.sqrt(g1 * c / (beta2 * a1)) / g1
pots_act = potentials(g2 * c, g1 * cu1_act, g1 * c, g1 * cl_act)
assert np.ptp(pots_act) < 1e-10
product_act = a1 * g1 * cl_act

# Rough side-reaction constants
BETA_CUCL_AQ, BETA_CUCL3, BETA_CUCL_PLUS = 1e3, 1e5, 2.0
KSP_CUOH, KW = 2e-15, 1e-14  # Cu2O limit written as [Cu+][OH-]
ph_limit = -np.log10(KW * cu1 / KSP_CUOH)


def percent(value):
    return 100 * (value / cl - 1)


print(f"Input E1 (Cu2+/Cu+): {E1:.3f} V; E2 (Cu+/Cu): {E2:.3f} V")
print(f"Input log10 beta2: {LOG_BETA2:.1f}; beta2: {beta2:.3e}")
print(f"Temperature: {T:.2f} K; kT: {kT:.6f} eV")
print(f"Free-energy change of Cu + Cu2+ = 2 Cu+: {E2-E1:.3f} eV")
print(f"K: {K:.3e}; log10 K: {np.log10(K):.3f}")
print(f"Overall constant K*beta2^2: {K*beta2**2:.3e}")
print(f"Specified Cu2+ and CuCl2-: {1e3*c:.3f} mM each")
print(f"Free Cu+: {cu1:.3e} M = {1e3*cu1:.4f} mM")
print(f"Chloride squared: {cl**2:.3e} M^2")
print(f"FREE CHLORIDE: {cl:.5f} M = {1e3*cl:.2f} mM")
print(f"Free chloride for 10 mM each: {1e3*free_chloride(.01,.01):.2f} mM")
print(f"Electrode potential (all couples): {pots[0]:.4f} V vs SHE")
print(f"Standard potential Cu2+/Cu: {(E1+E2)/2:.3f} V")
print(f"Recipe, initial Cu2+: {1e3*cu2_start:.3f} mM")
print(f"Recipe, total chloride: {1e3*cl_total:.3f} mM")
print(f"Recipe, HCl: {1e3*acid:.3f} mM; ideal pH: {-np.log10(acid):.2f}")
print(f"Largest relative deviation of Gibbs minimum: {worst:.1e}")
print(f"Doubled total chloride, Cu2+: {1e3*more[0]:.3f} mM")
print(f"Doubled total chloride, CuCl2-: {1e3*more[2]:.3f} mM")
print(f"Almost no chloride, Cu+: {1e3*bare[1]:.4f} mM")
print(f"Ion product [Cu+][Cl-]: {ion_product:.3e} M^2")
print(f"Rough CuCl solubility product: {KSP_CUCL:.0e} M^2")
print(f"Supersaturation, ideal: {ion_product/KSP_CUCL:.2f}")
print(f"Supersaturation, with activities: {product_act/KSP_CUCL:.2f}")
print(f"If CuCl forms, solid: {1e3*with_solid[4]:.3f} mmol/L")
print(f"If CuCl forms, Cu2+: {1e3*with_solid[0]:.3f} mM")
print(f"If CuCl forms, CuCl2-: {1e3*with_solid[2]:.3f} mM")
print(f"If CuCl forms, free Cl-: {1e3*with_solid[3]:.2f} mM")
print(f"Trial solubility product without solid: {KSP_TRIAL:.0e} M^2")
print(f"Ionic strength (Davies): {1e3*ionic:.2f} mM")
print(f"Activity coefficients, charge 1 and 2: {g1:.3f}, {g2:.3f}")
print(f"Free chloride with activities: {1e3*cl_act:.2f} mM")
print(f"Activity shift of chloride: {percent(cl_act):+.1f} %")
print(f"Rough CuCl(aq): {1e3*BETA_CUCL_AQ*cu1*cl:.2f} mM")
print(f"Rough CuCl3(2-): {1e3*BETA_CUCL3*cu1*cl**3:.4f} mM")
print(f"Rough CuCl+: {1e3*BETA_CUCL_PLUS*c*cl:.3f} mM")
print(f"Rough upper pH limit against Cu2O: {ph_limit:.1f}")
gap_shift = percent(free_chloride(c, c, gap=E2 - E1 + 0.001))
beta_shift = percent(free_chloride(c, c, log_beta=LOG_BETA2 + 0.1))
temp_shift = percent(free_chloride(c, c, temp=T + 10))
print(f"Chloride shift for +1 mV in E2-E1: {gap_shift:+.2f} %")
print(f"Chloride shift for +0.1 in log10 beta2: {beta_shift:+.1f} %")
print(f"Shift for +10 K, E1, E2, beta2 fixed: {temp_shift:+.1f} %")
print("checks complete")
```

Printed output:

```
Input E1 (Cu2+/Cu+): 0.153 V; E2 (Cu+/Cu): 0.521 V
Input log10 beta2: 5.5; beta2: 3.162e+05
Temperature: 298.15 K; kT: 0.025693 eV
Free-energy change of Cu + Cu2+ = 2 Cu+: 0.368 eV
K: 6.019e-07; log10 K: -6.220
Overall constant K*beta2^2: 6.019e+04
Specified Cu2+ and CuCl2-: 1.000 mM each
Free Cu+: 2.453e-05 M = 0.0245 mM
Chloride squared: 1.289e-04 M^2
FREE CHLORIDE: 0.01135 M = 11.35 mM
Free chloride for 10 mM each: 20.19 mM
Electrode potential (all couples): 0.2483 V vs SHE
Standard potential Cu2+/Cu: 0.337 V
Recipe, initial Cu2+: 1.512 mM
Recipe, total chloride: 13.353 mM
Recipe, HCl: 10.329 mM; ideal pH: 1.99
Largest relative deviation of Gibbs minimum: 6.7e-07
Doubled total chloride, Cu2+: 0.362 mM
Doubled total chloride, CuCl2-: 2.286 mM
Almost no chloride, Cu+: 0.0300 mM
Ion product [Cu+][Cl-]: 2.785e-07 M^2
Rough CuCl solubility product: 2e-07 M^2
Supersaturation, ideal: 1.39
Supersaturation, with activities: 1.15
If CuCl forms, solid: 1.184 mmol/L
If CuCl forms, Cu2+: 0.569 mM
If CuCl forms, CuCl2-: 0.683 mM
If CuCl forms, free Cl-: 10.80 mM
Trial solubility product without solid: 4e-07 M^2
Ionic strength (Davies): 15.70 mM
Activity coefficients, charge 1 and 2: 0.882, 0.606
Free chloride with activities: 13.70 mM
Activity shift of chloride: +20.7 %
Rough CuCl(aq): 0.28 mM
Rough CuCl3(2-): 0.0036 mM
Rough CuCl+: 0.023 mM
Rough upper pH limit against Cu2O: 3.9
Chloride shift for +1 mV in E2-E1: +0.98 %
Chloride shift for +0.1 in log10 beta2: -10.9 %
Shift for +10 K, E1, E2, beta2 fixed: -11.0 %
checks complete
```
